**Abrikosov-Gorkov gap and gapless onset: numerical tests and a thin-film example**

For order parameter Δ and depairing energy α, the spectral gap is Δ[1 − (α/Δ)^(2/3)]^(3/2) when α < Δ and zero otherwise. The program follows the root of the Abrikosov-Gorkov equation from complex frequencies with a large positive real part (ω in the Matsubara convention) to real energies and asserts that the gap edge found by bisection agrees with this formula at five values of α/Δ. It solves the zero-temperature gap integral directly and asserts that gaplessness begins at α = Δ = Δ0 exp(−π/4), about 0.456 Δ0, where Δ0 is the order parameter without depairing at zero temperature. It also asserts that Δ vanishes at α = Δ0/2, within a bracket of 0.499 to 0.501. Further assertions cover the density of states near the gap edge and at zero energy, the critical temperature, the film average of α, and the effect of Zeeman splitting on the gap equation. For a 50 nm film with rough aluminium-like parameters, the output puts the gapless onset at 0.170 T and the critical field at 0.178 T. Zeeman splitting, with spin-orbit scattering left out, moves the gap closing to 0.161 T, where Δ is still 113 µeV. The output also sizes thermal, non-uniformity, screening and phonon-cutoff effects. The film table includes none of these corrections, and the gapless temperature window at 0.10 T includes only the thermal change of Δ. Neither includes Zeeman splitting, which would more than double the width of that window. Both also use the diffusive formula for α without a correction for the finite mean free path. That correction lowers α by about 4% if the surfaces reflect specularly, enough to raise Δ at 0.174 T from 67 to roughly 90 µeV and the spectral gap at 0.150 T from 25 to roughly 29 µeV, so the digits in these rows hold only for the idealized model.

## Verification by program

```python
"""
Abrikosov-Gorkov (AG) theory of a superconductor with depairing energy alpha.
Result under test: with order parameter Delta and zeta = alpha/Delta, the gap is
    Eg = Delta*(1 - zeta**(2/3))**(3/2)   for zeta < 1, and zero for zeta >= 1;
at T = 0 gaplessness starts at alpha = Delta = Delta0*exp(-pi/4), whereas Delta
vanishes only at alpha = Delta0/2 (Delta0: order parameter at alpha = 0, T = 0).
AG equation: omega/Delta = u*(1 - zeta/sqrt(1+u^2)), omega a Matsubara energy;
density of states N/N0 = Re[u/sqrt(1+u^2)] at omega = -i*E + 0.
Energies in the tests are in units of Delta or Delta0, as stated.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma


# ---------- closed formulas under test ----------
def gap_formula(zeta):
    """Spectral gap in units of Delta."""
    return np.maximum(0.0, 1 - zeta ** (2 / 3)) ** 1.5


def log_delta(zeta):
    """ln(Delta/Delta0) at T = 0."""
    if zeta <= 1:
        return -np.pi * zeta / 4
    return -np.arccosh(zeta) - 0.5 * (zeta * np.arcsin(1 / zeta)
                                      - np.sqrt(1 - zeta ** -2))


def zeta_of_alpha(alpha):
    """Invert alpha/Delta0 = zeta*Delta(zeta)/Delta0."""
    return brentq(lambda x: x * np.exp(log_delta(x)) - alpha, 1e-9, 1e3,
                  xtol=1e-13)


# ---------- numerical solution of the AG equation ----------
def physical_u(z, zeta):
    """Follow the root from large positive Re(omega) down to omega = z*Delta."""
    z = np.asarray(z, dtype=complex)
    u = z + 30 + zeta
    for shift in np.append(np.geomspace(30, 1e-11, 100), 0.0):
        for _ in range(8):
            root = np.sqrt(1 + u * u)
            u = u - (u * (1 - zeta / root) - z - shift) / (1 - zeta / root ** 3)
    residual = np.abs(u * (1 - zeta / np.sqrt(1 + u * u)) - z)
    assert np.all(residual < 1e-9 * (1 + np.abs(z)))
    assert np.all(u.real > -1e-7)
    return u


def dos(energy, zeta, eta=1e-10):
    """N/N0 at energy (units of Delta), from the continued root."""
    u = physical_u(eta - 1j * np.asarray(energy), zeta)
    return (u / np.sqrt(1 + u * u)).real


def matsubara_u(omega, alpha, delta):
    """Positive root on the Matsubara axis; Newton from the right of the root."""
    u = (omega + alpha) / delta
    for _ in range(80):
        s = 1 + u * u
        u = u - (u * delta - alpha * u / np.sqrt(s) - omega) / (
            delta - alpha * s ** -1.5)
    return u


# Reduction of the two renormalized equations to one equation in alpha
for gamma1, gamma2 in ((0.5, 0.1), (0.9, 0.5)):
    w, p = 0.3, 1.0
    for _ in range(3000):
        norm = np.hypot(w, p)
        w, p = 0.3 + gamma1 * w / norm, 1.0 + gamma2 * p / norm
    assert abs(w / p - matsubara_u(0.3, 0.4, 1.0)) < 1e-9

# Gap edge located by bisection on the numerical density of states
zetas = np.array([0.1, 0.2, 0.5, 0.8, 0.95])
low, high = np.zeros(5), np.ones(5)
for _ in range(40):
    middle = (low + high) / 2
    occupied = dos(middle, zetas) > 1e-3
    high = np.where(occupied, middle, high)
    low = np.where(occupied, low, middle)
edges = (low + high) / 2
# the threshold 1e-3 in N/N0 displaces the edge by at most about 1.5e-6
assert np.max(np.abs(edges - gap_formula(zetas))) < 5e-6

# States at every energy above the gap, and at every energy if zeta > 1
assert np.all(dos(gap_formula(0.5) + np.geomspace(1e-4, 5, 60), 0.5) > 1e-3)
assert np.all(dos(np.linspace(0, 5, 60), 1.2) > 0.1)

# Square-root edge, zero-energy density, cube-root law at the onset
um = np.sqrt(1 - 0.5 ** (2 / 3))
edge_law = 0.5 ** (-2 / 3) * np.sqrt(2 * 1e-6 / (3 * um))
assert abs(dos(gap_formula(0.5) + 1e-6, 0.5) / edge_law - 1) < 1e-3
for x in (1.05, 1.2, 3.0):
    assert abs(dos(0.0, x) - np.sqrt(1 - x ** -2)) < 1e-6
cube_law = np.sqrt(3) / 2 * (2e-6) ** (1 / 3)
assert abs(dos(1e-6, 1.0) / cube_law - 1) < 1e-3

# ---------- order parameter at T = 0 from the gap integral (Delta0 = 1) ----------
log_grid = np.arange(-25, 25, 0.04)
omega_grid = np.exp(log_grid)


def gap_integral(delta, alpha):
    u = matsubara_u(omega_grid, alpha, delta)
    f = 1 / (delta * np.sqrt(1 + u * u)) - 1 / np.sqrt(1 + omega_grid ** 2)
    return 0.04 * np.sum(f * omega_grid)


def delta_numeric(alpha):
    return brentq(gap_integral, 0.01, 1.1, args=(alpha,), xtol=1e-11)


onset = np.exp(-np.pi / 4)
for a in (0.1, 0.3, 0.44, 0.47, 0.49):
    x = zeta_of_alpha(a)
    assert abs(delta_numeric(a) - np.exp(log_delta(x))) < 1e-6
delta_at_onset = delta_numeric(onset)
assert abs(delta_at_onset - onset) < 1e-5
assert gap_integral(1e-3, 0.499) > 0 > gap_integral(1e-3, 0.501)

# Slope of ln(Delta), which makes alpha a rising function of zeta
for x in (1.1, 1.5, 4.0):
    phi = np.arcsin(1 / x)
    slope = (log_delta(x * np.exp(1e-5)) - log_delta(x * np.exp(-1e-5))) / 2e-5
    assert abs(slope + 0.5 * (np.cos(phi) + phi / np.sin(phi))) < 1e-6
scan = np.geomspace(0.01, 100, 400)
assert np.all(np.diff([x * np.exp(log_delta(x)) for x in scan]) > 0)

# ---------- finite temperature (k_B*T in units of Delta0) ----------
tc0 = np.exp(np.euler_gamma) / np.pi


def gap_thermal(delta, alpha, t):
    w = np.pi * t * (2 * np.arange(4000) + 1)
    u = matsubara_u(w, alpha, delta)
    rest = np.sum(1 / (w + alpha) - 1 / (delta * np.sqrt(1 + u * u)))
    return (np.log(t / tc0) + digamma(0.5 + alpha / (2 * np.pi * t))
            - digamma(0.5) + 2 * np.pi * t * rest)


def delta_thermal(alpha, t):
    return brentq(gap_thermal, 1e-4, 1.1, args=(alpha, t), xtol=1e-11)


def critical_t(alpha):
    return brentq(lambda t: np.log(t / tc0) + digamma(
        0.5 + alpha / (2 * np.pi * t)) - digamma(0.5), 1e-3, tc0 * 1.001)


assert abs(delta_thermal(0.0, 0.02) - 1) < 1e-5

# ---------- effect of a Zeeman energy h at T = 0 ----------
def zeeman_change(h, zeta):
    """Change of the gap-equation integral caused by h, at fixed Delta = 1."""
    x = np.arange(-25, 18, 0.05)
    w = np.exp(x)
    shifted = physical_u(w + 1j * h, zeta)
    plain = physical_u(w, zeta)
    diff = 1 / np.sqrt(1 + shifted ** 2) - 1 / np.sqrt(1 + plain ** 2)
    return 0.05 * np.sum(diff.real * w)


assert abs(zeeman_change(0.15, 0.5)) < 1e-6      # h below the gap: no change
assert abs(zeeman_change(0.35, 0.5)) > 1e-3      # h above the gap: a change
h_test = 0.2
a_test = np.sqrt(0.25 - h_test ** 2)
linear = (1 / (omega_grid + a_test + 1j * h_test)).real \
    - 1 / np.sqrt(1 + omega_grid ** 2)
assert abs(0.04 * np.sum(linear * omega_grid)) < 1e-6

# ---------- worked example: thin film in a parallel field ----------
e, hbar = const.e, const.hbar
micro = 1e6 / e                                   # J -> micro-eV
delta0 = 200.0                                    # micro-eV
thickness = 50e-9                                 # m
diffusivity = 50e-4                               # m^2/s
temperature = 0.05                                # K
electron_density = 1.8e29                         # m^-3
phonon_cutoff = 37e3                              # micro-eV
kb = const.k * micro
mub = const.physical_constants['Bohr magneton'][0] * micro
coeff = diffusivity * e ** 2 * thickness ** 2 / (6 * hbar) * micro
b_onset = np.sqrt(onset * delta0 / coeff)
b_crit = np.sqrt(0.5 * delta0 / coeff)


def film_state(field):
    alpha = coeff * field ** 2
    zeta = zeta_of_alpha(alpha / delta0)
    delta = alpha / zeta
    n0 = np.sqrt(1 - zeta ** -2) if zeta > 1 else 0.0
    return alpha, zeta, delta, delta * gap_formula(zeta), n0


def film_ratio(field, cells):
    """Lowest depairing eigenvalue across the film / thickness-averaged alpha."""
    k = 2 * e * field * thickness ** 2 / hbar
    x = (np.arange(cells) + 0.5) / cells - 0.5
    diagonal = np.full(cells, 2.0 * cells ** 2)
    diagonal[[0, -1]] = cells ** 2
    lowest = eigh_tridiagonal(diagonal + k ** 2 * x ** 2,
                              np.full(cells - 1, -1.0 * cells ** 2),
                              eigvals_only=True, select='i',
                              select_range=(0, 0))[0]
    return lowest / (k ** 2 / 12)


assert abs(film_ratio(0.1 * b_crit, 400) - 1) < 1e-3
ratio_fine, ratio_coarse = film_ratio(b_crit, 400), film_ratio(b_crit, 200)
assert abs(ratio_fine - 1) < 0.01 and abs(ratio_fine - ratio_coarse) < 1e-4

# Gapless temperature window at fixed field
b_fixed = 0.10
a_fixed = coeff * b_fixed ** 2 / delta0
tc = critical_t(a_fixed)
t_gapless = brentq(lambda t: gap_thermal(a_fixed, a_fixed, t), 0.02, tc)
t_mid = 0.5 * (t_gapless + tc)
delta_mid = delta_thermal(a_fixed, t_mid)
assert 0 < delta_mid < a_fixed
assert delta_thermal(a_fixed, 0.9 * t_gapless) > a_fixed
w_sum = np.pi * tc * (2 * np.arange(1000000) + 1)
brute = 2 * np.pi * tc * np.sum(a_fixed / (w_sum * (w_sum + a_fixed)))
assert abs(brute - np.log(tc0 / tc)) < 1e-6

# Sizes of neglected effects
b_zeeman = brentq(lambda b: film_state(b)[3] - mub * b, 0.01, b_onset)
state_zeeman = film_state(b_zeeman)
b_crit_zeeman = brentq(lambda b: np.hypot(coeff * b * b, mub * b) - delta0 / 2,
                       0.01, b_crit)
assert b_zeeman < b_onset < b_crit_zeeman
delta_warm = delta_thermal(onset, kb * temperature / delta0) * delta0
smearing = 4 * np.arccosh(np.sqrt(2)) * kb * temperature
k_fermi = (3 * np.pi ** 2 * electron_density) ** (1 / 3)
v_fermi = hbar * k_fermi / const.m_e
states = const.m_e * k_fermi / (np.pi ** 2 * hbar ** 2)   # per J m^3, both spins
resistivity = 1 / (e ** 2 * states * diffusivity)
depth = np.sqrt(hbar * resistivity / (np.pi * const.mu_0 * delta0 / micro))
screening = 1 - 1 / np.cosh(thickness / (2 * depth))
coherence = np.sqrt(hbar * diffusivity / (delta0 / micro))

print("GAP EDGE in units of Delta: alpha/Delta, numerical, formula")
for x, edge in zip(zetas, edges):
    print(f"  {x:.2f}  {edge:.5f}  {gap_formula(x):.5f}")
print(f"Onset alpha/Delta0 = exp(-pi/4): {onset:.4f}")
print(f"Delta/Delta0 at onset, from gap integral: {delta_at_onset:.4f}")
print(f"Onset alpha / critical alpha: {onset / 0.5:.4f}")
print("FILM INPUTS (rough, aluminium-film regime)")
print(f"Delta0: {delta0:.0f} micro-eV")
print(f"Thickness: {thickness * 1e9:.0f} nm")
print(f"Diffusivity: {diffusivity * 1e4:.0f} cm2/s")
print(f"Temperature of use: {temperature:.2f} K")
print(f"Electron density: {electron_density * 1e-6:.1e} cm^-3")
print(f"Phonon cutoff: {phonon_cutoff / 1e3:.0f} meV")
print("FILM RESULTS (uniform diffusive film, no Zeeman splitting)")
print(f"alpha/B^2: {coeff:.1f} micro-eV/T^2")
print("B (T), alpha, alpha/Delta, Delta, Eg (energies micro-eV), N(0)/N0")
for b in (0.05, 0.10, 0.15, 0.174):
    a, x, d, g, n = film_state(b)
    print(f"  {b:.3f}  {a:.2f}  {x:.4f}  {d:.2f}  {g:.2f}  {n:.4f}")
print(f"Onset: alpha = Delta = {onset * delta0:.2f} micro-eV")
print(f"Onset field: {b_onset:.4f} T")
print(f"Critical alpha: {delta0 / 2:.2f} micro-eV")
print(f"Critical field: {b_crit:.4f} T")
print(f"Tc without field: {tc0 * delta0 / kb:.3f} K")
print(f"At B = {b_fixed:.2f} T, gapless above: {t_gapless * delta0 / kb:.3f} K")
print(f"At B = {b_fixed:.2f} T, Tc: {tc * delta0 / kb:.3f} K")
print(f"Mid-window temperature: {t_mid * delta0 / kb:.3f} K")
print(f"Delta at mid-window: {delta_mid * delta0:.2f} micro-eV")
print("NEGLECTED EFFECTS")
print(f"Zeeman energy at onset field: {mub * b_onset:.2f} micro-eV")
print(f"Gap-closing field with Zeeman: {b_zeeman:.4f} T")
print(f"alpha/Delta there: {state_zeeman[1]:.4f}")
print(f"Delta there: {state_zeeman[2]:.2f} micro-eV")
print(f"Critical field with Zeeman: {b_crit_zeeman:.4f} T")
print(f"Delta at onset field without Zeeman, {temperature:.2f} K: {delta_warm:.2f} micro-eV")
print(f"Thermal smearing (full width): {smearing:.2f} micro-eV")
print(f"Non-uniformity, change of alpha: {100 * (ratio_fine - 1):.3f} %")
print(f"  mesh shift 200 to 400 cells: "
      f"{100 * (ratio_fine - ratio_coarse):.1e} %")
print(f"Coherence length: {coherence * 1e9:.0f} nm")
print(f"Mean free path: {3 * diffusivity / v_fermi * 1e9:.1f} nm")
print(f"Penetration depth: {depth * 1e9:.0f} nm")
print(f"Screening, field dip at mid-film: {100 * screening:.2f} %")
print(f"Cutoff effect alpha/cutoff: {100 * onset * delta0 / phonon_cutoff:.2f} %")
print("PASS")
```

Running it gives:

```
GAP EDGE in units of Delta: alpha/Delta, numerical, formula
  0.10  0.69492  0.69492
  0.20  0.53376  0.53376
  0.50  0.22510  0.22510
  0.80  0.05139  0.05139
  0.95  0.00616  0.00616
Onset alpha/Delta0 = exp(-pi/4): 0.4559
Delta/Delta0 at onset, from gap integral: 0.4559
Onset alpha / critical alpha: 0.9119
FILM INPUTS (rough, aluminium-film regime)
Delta0: 200 micro-eV
Thickness: 50 nm
Diffusivity: 50 cm2/s
Temperature of use: 0.05 K
Electron density: 1.8e+23 cm^-3
Phonon cutoff: 37 meV
FILM RESULTS (uniform diffusive film, no Zeeman splitting)
alpha/B^2: 3165.1 micro-eV/T^2
B (T), alpha, alpha/Delta, Delta, Eg (energies micro-eV), N(0)/N0
  0.050  7.91  0.0409  193.68  160.27  0.0000
  0.100  31.65  0.1827  173.27  96.74  0.0000
  0.150  71.22  0.5473  130.12  24.77  0.0000
  0.174  95.83  1.4275  67.13  0.00  0.7136
Onset: alpha = Delta = 91.19 micro-eV
Onset field: 0.1697 T
Critical alpha: 100.00 micro-eV
Critical field: 0.1777 T
Tc without field: 1.316 K
At B = 0.10 T, gapless above: 1.003 K
At B = 0.10 T, Tc: 1.016 K
Mid-window temperature: 1.009 K
Delta at mid-window: 22.43 micro-eV
NEGLECTED EFFECTS
Zeeman energy at onset field: 9.82 micro-eV
Gap-closing field with Zeeman: 0.1612 T
alpha/Delta there: 0.7292
Delta there: 112.80 micro-eV
Critical field with Zeeman: 0.1773 T
Delta at onset field without Zeeman, 0.05 K: 88.73 micro-eV
Thermal smearing (full width): 15.19 micro-eV
Non-uniformity, change of alpha: -0.290 %
  mesh shift 200 to 400 cells: 1.9e-03 %
Coherence length: 128 nm
Mean free path: 7.4 nm
Penetration depth: 212 nm
Screening, field dip at mid-film: 0.69 %
Cutoff effect alpha/cutoff: 0.25 %
PASS
```
